\section*{Atomic charge gaps of a three-orbital Kanamori shell}

\section{Problem}

An isolated transition-metal ion has three degenerate orbitals $m=1,2,3$, such as the $t_{2g}$ orbitals of an ion in an octahedral site. Its electrons interact through the Kanamori Hamiltonian
\begin{align}
H={}&U\sum_m n_{m\uparrow}n_{m\downarrow}
+U'\sum_{m\neq m'}n_{m\uparrow}n_{m'\downarrow}
+(U'-J)\sum_{m<m',\sigma}n_{m\sigma}n_{m'\sigma}\nonumber\\
&-J\sum_{m\neq m'}d^\dagger_{m\uparrow}d_{m\downarrow}d^\dagger_{m'\downarrow}d_{m'\uparrow}
+J\sum_{m\neq m'}d^\dagger_{m\uparrow}d^\dagger_{m\downarrow}d_{m'\downarrow}d_{m'\uparrow},
\label{eq:H}
\end{align}
with $U'=U-2J$ and $J\ge 0$. The last two terms are spin flip and pair hopping. Let $E_N$ be the lowest energy with $N$ electrons. Moving one electron between two distant, identical ions costs
\begin{equation}
\Delta_N=E_{N+1}+E_{N-1}-2E_N .
\label{eq:gap}
\end{equation}
A common orbital energy $\varepsilon$ adds $\varepsilon N$ to $E_N$ and cancels here, so it is set to zero.

Find $\Delta_1$, $\Delta_2$ and $\Delta_3$. Evaluate them for V$^{4+}$, V$^{3+}$ and V$^{2+}$, which have one, two and three $d$ electrons, using the rough values $U=4.0$ eV and $J=0.65$ eV for all three ions. Then judge what the gaps say about a vanadium oxide switch.

\section{First estimate by scaling}

If every pair of electrons cost the same energy $\bar U$, then $E_N=\bar U N(N-1)/2$, and
\begin{equation}
\Delta_N=\frac{\bar U}{2}\left[(N+1)N+(N-1)(N-2)-2N(N-1)\right]=\bar U
\end{equation}
for every filling. A reasonable $\bar U$ is the average over the 15 pairs that can be formed from six spin-orbitals. Three pairs share an orbital and cost $U$. Six have opposite spins in different orbitals and cost $U'$. Six have parallel spins and cost $U'-J$. Spin flip and pair hopping have no diagonal elements and do not enter the average. Thus
\begin{equation}
\bar U=\frac{3U+6(U-2J)+6(U-3J)}{15}=U-2J .
\end{equation}
For the vanadium values this is $4.0-1.3=2.7$ eV. The estimate ignores that the ground state selects favourable pairs. The resulting error must be proportional to $J$, the energy that distinguishes the pairs, but its sign and its dependence on $N$ require the spectrum.

\section{Exact solution}

\subsection{The interaction as an isotropic tensor}

Consider
\begin{align}
H&=\tfrac12\sum_{abcd}\sum_{\sigma\sigma'}V_{abcd}\,
d^\dagger_{a\sigma}d^\dagger_{b\sigma'}d_{d\sigma'}d_{c\sigma},\\
V_{abcd}&=U'\delta_{ac}\delta_{bd}+J\left(\delta_{ad}\delta_{bc}+\delta_{ab}\delta_{cd}\right).
\end{align}
This is the Hamiltonian \eqref{eq:H}, as its three parts show.

The first part gives $U'$ to every pair of electrons. The second is $\tfrac12J\sum d^\dagger_{a\sigma}d^\dagger_{b\sigma'}d_{a\sigma'}d_{b\sigma}$. For $a=b$ it gives $Jn_{a\uparrow}n_{a\downarrow}$. For $a\ne b$, moving $d_{a\sigma'}$ to the left of $d^\dagger_{b\sigma'}$ costs one minus sign. Equal spins then give $-J n_{a\sigma}n_{b\sigma}$ for each pair of orbitals, and opposite spins give the spin-flip term. The third part gives another $Jn_{a\uparrow}n_{a\downarrow}$ when the two orbitals coincide, and pair hopping otherwise. Two electrons in one orbital therefore cost $U'+2J$, which equals $U$ under the stated condition.

A real rotation of the orbitals leaves each Kronecker delta unchanged. Hence $H$ commutes with an orbital angular momentum $\mathbf L$ as well as with the spin $\mathbf S$. For $t_{2g}$ orbitals, $\mathbf L$ is the effective angular momentum of a three-component set, not the full $d$-shell angular momentum.

\subsection{Reduction to $N$, $\mathbf S$ and $\mathbf L$}

Define $E_{ab}=\sum_\sigma d^\dagger_{a\sigma}d_{b\sigma}$ and the sums
\begin{equation}
P=\sum_{ab}E_{ab}E_{ba},\qquad Q=\sum_{ab}E_{ab}E_{ab}.
\end{equation}
The anticommutator $d_{b\sigma}d^\dagger_{b\sigma'}=\delta_{\sigma\sigma'}-d^\dagger_{b\sigma'}d_{b\sigma}$ gives
\begin{equation}
E_{ab}E_{ba}=E_{aa}+\sum_{\sigma\sigma'}
d^\dagger_{a\sigma}d^\dagger_{b\sigma'}d_{a\sigma'}d_{b\sigma}.
\end{equation}
Summing $E_{aa}$ over $a$ and over the three values of $b$ produces $3N$. The exchange sum is therefore
\begin{equation}
X\equiv\sum_{ab\sigma\sigma'}d^\dagger_{a\sigma}d^\dagger_{b\sigma'}d_{a\sigma'}d_{b\sigma}=P-3N .
\end{equation}
In the same way,
\begin{equation}
E_{ab}E_{ab}=\delta_{ab}E_{ab}+\sum_{\sigma\sigma'}
d^\dagger_{a\sigma}d^\dagger_{a\sigma'}d_{b\sigma'}d_{b\sigma},
\end{equation}
where the one-body part now sums to $N$. It follows that
\begin{equation}
H=\tfrac12U'N(N-1)+\tfrac12J(P-3N)+\tfrac12J(Q-N).
\label{eq:PQ}
\end{equation}

To express $P$ through the spin, write $\mathbf S=\tfrac12\sum_{a\alpha\beta}d^\dagger_{a\alpha}\boldsymbol\tau_{\alpha\beta}d_{a\beta}$ with Pauli matrices $\boldsymbol\tau$, and use $\boldsymbol\tau_{\alpha\beta}\cdot\boldsymbol\tau_{\gamma\delta}=2\delta_{\alpha\delta}\delta_{\beta\gamma}-\delta_{\alpha\beta}\delta_{\gamma\delta}$:
\begin{align}
S^2&=\tfrac12\sum_{ab\alpha\beta}d^\dagger_{a\alpha}d_{a\beta}d^\dagger_{b\beta}d_{b\alpha}-\tfrac14N^2\nonumber\\
&=\tfrac12(2N-X)-\tfrac14N^2 .
\end{align}
The $2N$ comes from the anticommutator at $a=b$, summed over the two values of $\beta$. Hence $X=2N-N^2/2-2S^2$ and
\begin{equation}
P=5N-\tfrac12N^2-2S^2 .
\end{equation}

For the orbital part, $L_k=-i\sum_{ab}\epsilon_{kab}E_{ab}$. Since $\sum_k\epsilon_{kab}\epsilon_{kcd}=\delta_{ac}\delta_{bd}-\delta_{ad}\delta_{bc}$,
\begin{equation}
L^2=-\sum_{ab}E_{ab}E_{ab}+\sum_{ab}E_{ab}E_{ba}=P-Q .
\end{equation}
Substituting $Q=P-L^2$ and then $P$ into \eqref{eq:PQ} gives
\begin{align}
H&=\tfrac12(U-2J)N(N-1)+JP-2JN-\tfrac12JL^2\nonumber\\
&=\tfrac12(U-2J)N(N-1)+3JN-\tfrac12JN^2-2JS^2-\tfrac12JL^2 .
\end{align}
Finally $-\tfrac12JN^2=-\tfrac12JN(N-1)-\tfrac12JN$, so
\begin{equation}
H=\tfrac12(U-3J)N(N-1)+\tfrac52JN-2JS^2-\tfrac12JL^2 .
\label{eq:closed}
\end{equation}
At fixed $N$, a positive $J$ favours large spin first and large $L$ second.

\subsection{Allowed terms and lowest energies}

The Pauli principle restricts the pairs $(S,L)$. For two electrons, a spin triplet needs an antisymmetric orbital state, which has $L=1$. A singlet needs a symmetric one, with $L=0$ or $2$. The terms $^3P$, $^1D$ and $^1S$ contain $9+5+1=15$ states, the full number.

For three electrons, $S=3/2$ puts one electron in each orbital, giving $^4S$ with 4 states. The other 16 states have $S=1/2$. Their largest orbital projection is $M_L=2$, from two electrons in the orbital with projection 1 and one in that with projection 0. This identifies $^2D$, with 10 states. At $M_L=1$ and $M_S=1/2$ there are two determinants: one combination belongs to $^2D$, the other starts a $^2P$ term with the remaining 6 states.

Four electrons are two holes in a closed shell and have the same terms as two electrons. Equation \eqref{eq:closed} then gives
\begin{align}
N=2:\quad &{}^3P:\ U-3J,\quad {}^1D:\ U-J,\quad {}^1S:\ U+2J;\nonumber\\
N=3:\quad &{}^4S:\ 3U-9J,\quad {}^2D:\ 3U-6J,\quad {}^2P:\ 3U-4J;\nonumber\\
N=4:\quad &{}^3P:\ 6U-13J,\quad {}^1D:\ 6U-11J,\quad {}^1S:\ 6U-8J.
\end{align}
For example, $^3P$ at $N=4$ has $6(U-3J)+10J-4J-J=6U-13J$. One electron has $S=1/2$, $L=1$ and energy $\tfrac52J-\tfrac32J-J=0$, as it must, since it has no partner.

For $J\ge0$ the first entry in each line is lowest, and \eqref{eq:gap} gives
\begin{align}
\Delta_1&=(U-3J)+0-0=U-3J,\\
\Delta_2&=(3U-9J)+0-2(U-3J)=U-3J,\\
\Delta_3&=(6U-13J)+(U-3J)-2(3U-9J)=U+2J .
\end{align}

\subsection{Why half filling differs}

The ground terms contain simple determinants: parallel spins in different orbitals for $N=2,3$, and for $N=4$ one doubly occupied orbital with two parallel spins in the others. Spin flip and pair hopping annihilate these determinants, so pair counting gives their energies. The third electron meets two parallel spins and costs $2(U'-J)=2U-6J$. The fourth must reverse its spin. It pays $U$ in its own orbital and $2U'$ to the other two, in total $3U-4J$. The difference is $U+2J$.

\subsection{Negative and large Hund coupling}

If $J<0$, the last entry in each line above is lowest. Then
\begin{align}
\Delta_1&=U+2J,\\
\Delta_2&=(3U-4J)-2(U+2J)=U-8J,\\
\Delta_3&=(6U-8J)+(U+2J)-2(3U-4J)=U+2J .
\end{align}
The half-filled formula survives the change of sign, while the other two need $J\ge0$.

For positive $J$, the gap $U-3J$ vanishes at $J=U/3$. Beyond this, $E_2+E_0<2E_1$: two distant ions with one electron each lower their energy by becoming one ion with no electron in these orbitals and one with two. The quantity $\Delta_1$ is then no longer the excitation gap of a uniform array.

\section{Comparison of the two}

\subsection{Numbers for the three ions}

With $U'=4.00-1.30=2.70$ eV, the exact model gaps are
\begin{align}
\mathrm{V}^{4+},\ \mathrm{V}^{3+}:\quad &4.00-3(0.65)=2.05\ \mathrm{eV},\\
\mathrm{V}^{2+}:\quad &4.00+2(0.65)=5.30\ \mathrm{eV}.
\end{align}
The scaling estimate of 2.70 eV is 32\% too high for the first two and 49\% too low for the third, relative to the exact model values. In general its errors are $+J$, $+J$ and $-4J$.

The estimate is nevertheless the correct mean over all partial fillings. The sum of gaps telescopes:
\begin{equation}
\sum_{N=1}^{5}\Delta_N=(E_6-E_5)-(E_1-E_0).
\end{equation}
The last electron to fill the shell pays $U+2U'+2(U'-J)=5(U-2J)$, and the first pays nothing, so the mean gap is $U-2J$. Hund coupling redistributes this total, lowering four gaps by $J$ and raising the half-filled one by $4J$.

\subsection{The neglected $e_g$ orbitals}

The two $e_g$ orbitals of a real $d$ shell lie above the $t_{2g}$ set by a cubic splitting. Diagonalizing the full shell with a spherical Coulomb interaction, the same $t_{2g}$ values of $U$ and $J$, and a Slater ratio $F^4/F^2=0.625$ gives, for $N=1,2,3$,
\begin{align}
\text{splitting }1.5\ \mathrm{eV}:\quad &1.92,\ 2.32,\ 4.29\ \mathrm{eV};\nonumber\\
\text{splitting }2.5\ \mathrm{eV}:\quad &1.95,\ 2.24,\ 5.06\ \mathrm{eV}.
\end{align}
At a splitting of $10^4$ eV the three-orbital gaps return to within 0.001 eV.

Because $E_0$ and $E_1$ are unaffected, the drop of $\Delta_1$ from 2.05 to 1.92 eV means that $e_g$ admixture lowers $E_2$ by 0.13 eV. The energy $E_3$ does not change, because the half-filled $t_{2g}$ quartet is the only $^4A_2$ term of three $d$ electrons and has nothing to mix with. The lowering of $E_2$ therefore enters $\Delta_2$ twice with the opposite sign and accounts for its rise, within rounding. The larger change at $N=3$ involves the fourth electron. Below a splitting of 2.22 eV the $d^4$ ground state is high spin, with an electron in $e_g$. The formula $U+2J$ assumes that this electron stays in $t_{2g}$, so it fails below the crossover. Above the crossover it is still too high, because $e_g$ admixture lowers both $E_2$ and $E_4$: the gap lies 0.24 eV below $U+2J$ at a splitting of 2.5 eV and 0.17 eV below it at 4 eV. The crossover itself moves from 2.12 to 2.43 eV as the Slater ratio goes from 0.55 to 0.8. Octahedral V$^{2+}$ in oxides typically has a splitting below 2 eV. For such an ion the full-shell gap is a better guide than the three-orbital value 5.30 eV, but it rises almost one-for-one with the splitting: 3.97 eV at 1.2 eV, 4.29 eV at 1.5 eV and 4.81 eV at 2.0 eV. Slater ratios between 0.55 and 0.8 shift the value at 1.5 eV by up to 0.15 eV. The figure 4.29 eV used below is representative only to a few tenths of an eV.

\subsection{Smaller corrections within the shell}

Raising one $t_{2g}$ orbital by $\delta=0.20$ eV leaves $E_1$ and $E_2$ unchanged, but adds $\delta$ to $E_3$ and $E_4$. Their ground states keep one electron in that orbital, because emptying it would cost at least $2J=1.3$ eV of interaction energy, far more than $\delta$. The three gaps shift by $0$, $+\delta$ and $-\delta$. A spin-orbit parameter of 0.03 eV shifts them by at most 0.05 eV. For an ion with neither distortion nor spin-orbit coupling, replacing energies by free energies at 300 K shifts the gaps by about $+0.04$, $+0.03$ and $-0.04$ eV. These last shifts reflect degeneracies: for $N=1$ the shift is $kT\ln[6^2/(1\times9)]=0.036$ eV. A distortion changes the degeneracies and hence the shifts: with one orbital raised by 0.20 eV they become about $+0.043$, $-0.015$ and $-0.003$ eV.

\subsection{From an ion to a switch}

In a vanadium oxide, hopping between ions breaks the assumption of isolation. For a rough bandwidth $W=2.5$ eV, the crude estimate $\Delta_N-W$ gives $-0.45$ eV for $N=1,2$ and $2.80$ eV for $N=3$. With the full-shell gap of 4.29 eV the last figure falls to 1.79 eV. With these parameters the atomic interaction alone therefore does not secure an insulating gap for V$^{4+}$ or V$^{3+}$. The V$^{3+}$ case is marginal. At a splitting of 1.5 eV the full shell raises its figure to $-0.18$ eV, and raising one $t_{2g}$ orbital by 0.20 eV as well brings it to about zero, so this estimate cannot decide it. Insulating VO$_2$ has a measured gap of roughly 0.6 eV and contains paired vanadium ions, a bonding effect absent here; 2.05 eV should not be read as its optical or transport gap. Using one $U$ and one $J$ for three charge states is a further simplification, since screening differs between compounds.

If the electron moves only to a neighbour, it remains attracted to the hole. A point-charge estimate at 0.29 nm with relative permittivity 10 gives 0.50 eV, reducing the cost from 2.05 to about 1.55 eV. A macroscopic permittivity is doubtful at this distance, so this figure gives only a scale.

A field of 1 MV/cm supplies 0.029 eV over the same distance. To supply 2.05 eV in one hop would take about 71 MV/cm, and 5.30 eV about 183 MV/cm, or about 148 MV/cm for the full-shell value of 4.29 eV. Including the estimated attraction to the hole lowers the first figure to about 54 MV/cm. All these fields lie far above the roughly 10 MV/cm that good insulating oxide films withstand. They describe a single hop in the atomic model and should not be read as switching thresholds. A model of the device must also include the bands, the lattice, carriers already present and Joule heating.

\section*{Computed results}
\begin{verbatim}
Input U = 4.00 eV
Input J = 0.65 eV
Interorbital U' = 2.70 eV
Parallel-spin U'-J = 2.05 eV
E(0) = 0.00 eV
E(1) = 0.00 eV
E(2) = 2.05 eV
E(3) = 6.15 eV
E(4) = 15.55 eV
Addition energy E(2)-E(1) = 2.05 eV
Addition energy E(3)-E(2) = 4.10 eV
Addition energy E(4)-E(3) = 9.40 eV
V4+, N=1: atomic gap = 2.05 eV
V3+, N=2: atomic gap = 2.05 eV
V2+, N=3: atomic gap = 5.30 eV
Gap increase from N=2 to N=3 = 3.25 eV
Slater ratio F4/F2 = 0.625 (dimensionless)
Full d shell, cubic splitting = 1.50 eV
  N=1: full-shell gap = 1.92 eV
  N=2: full-shell gap = 2.32 eV
  N=3: full-shell gap = 4.29 eV
Full d shell, cubic splitting = 2.50 eV
  N=1: full-shell gap = 1.95 eV
  N=2: full-shell gap = 2.24 eV
  N=3: full-shell gap = 5.06 eV
d4 high/low-spin crossover splitting = 2.22 eV
Distortion: one orbital raised by 0.20 eV
Spin-orbit parameter = 0.030 eV
Temperature = 300 K
Thermal energy kT = 0.0259 eV
N=1: distortion gap shift = 0.000 eV
N=1: spin-orbit gap shift = 0.0147 eV
N=1: thermal free-energy gap shift = 0.0358 eV
N=2: distortion gap shift = 0.200 eV
N=2: spin-orbit gap shift = 0.0154 eV
N=2: thermal free-energy gap shift = 0.0314 eV
N=3: distortion gap shift = -0.200 eV
N=3: spin-orbit gap shift = -0.0453 eV
N=3: thermal free-energy gap shift = -0.0419 eV
Rough bandwidth W = 2.50 eV
N=1: gap minus W = -0.45 eV
N=2: gap minus W = -0.45 eV
N=3: gap minus W = 2.80 eV
V-V distance = 0.29 nm
Relative permittivity = 10.0 (dimensionless)
Neighbour electron-hole attraction = 0.50 eV
Applied field = 1.0 MV/cm
Field energy over one V-V distance = 0.029 eV
One-hop field for N=1,2 gap = 70.7 MV/cm
One-hop field for N=3 gap = 182.8 MV/cm
\end{verbatim}
